# Systematic absences in diffraction: symmetry conditions, two worked groups, and exceptions: a numerical check

```python
# Result under test. x: fractional column, h: integer row, operation (R,t): x -> R x + t,
# rho(Rx+t) = rho(x), F(h) = V * integral rho(x) exp(+2 pi i h.x).
# Law: F(hR) = F(h) exp(-2 pi i h.t). h is absent for every invariant rho iff some
# operation has hR = h and h.t not an integer. Translations are stored in units of 1/D.
# Independent road: FFT of a random complex density symmetrised on a D^3 grid.
import itertools, math
import numpy as np
from scipy import constants as sc

D, HMAX = 24, 7   # |h| <= 7 keeps hR = h (mod D) equivalent to hR = h
rng = np.random.default_rng(1)
I3 = np.eye(3, dtype=int)
grid = np.indices((D, D, D)).reshape(3, -1)
box = lambda n: np.array(list(itertools.product(range(-HMAX, HMAX + 1), repeat=n)))
H = box(3)
h, k, l = H.T
key = lambda R, t: (tuple(int(v) for v in np.ravel(R)), tuple(int(v) % D for v in t))
unkey = lambda g: (np.array(g[0]).reshape(3, 3), np.array(g[1]))

def close(gens):
    gens = [(np.array(R), np.array(t)) for R, t in gens]
    seen = {key(I3, (0, 0, 0))}
    todo = list(seen)
    while todo:
        Ra, ta = unkey(todo.pop())
        for Rb, tb in gens:
            g = key(Ra @ Rb, Ra @ tb + ta)
            if g not in seen:
                seen.add(g); todo.append(g)
    return [unkey(g) for g in sorted(seen)]

def fft_F(G):
    rho0 = rng.normal(size=(D,) * 3) + 1j * rng.normal(size=(D,) * 3)
    rho = sum(rho0[tuple((R @ grid + t[:, None]) % D)] for R, t in G)
    F = np.fft.ifftn(rho.reshape((D,) * 3)) * D**3
    assert abs(F[1, 2, 3] - np.sum(rho * np.exp(2j * np.pi * (np.array([1, 2, 3]) @ grid) / D))) < 1e-7
    return F / np.sqrt(np.mean(abs(F)**2))

at = lambda F, A: F[tuple((A % D).T)]
fixed = lambda R: (H @ R == H).all(1)
criterion = lambda G: np.any([fixed(R) & ((H @ t) % D != 0) for R, t in G], axis=0)

def check(G, rule):
    F = fft_F(G)
    err = max(abs(at(F, H @ R) - at(F, H) * np.exp(-2j * np.pi * (H @ t) / D)).max() for R, t in G)
    amp = abs(at(F, H)); zero = amp < 1e-10
    assert err < 1e-10 and amp[~zero].min() > 1e-4
    assert (zero == criterion(G)).all() and (zero == rule).all()
    return err, zero

# wrong sign and transposed action must fail where they differ from the law
R2 = np.diag([-1, -1, 1]); R3 = np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]])
R4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]); R6 = np.array([[1, -1, 0], [1, 0, 0], [0, 0, 1]])
F31 = fft_F(close([(R3, (0, 0, 8))])); ph = np.exp(-2j * np.pi * l / 3)
e_ok = abs(at(F31, H @ R3) - at(F31, H) * ph).max()
e_sign = abs(at(F31, H @ R3) - at(F31, H) / ph).max()
e_tr = abs(at(F31, H @ R3.T) - at(F31, H) * ph).max()
assert e_ok < 1e-10 and e_sign > 0.5 and e_tr > 0.5
print(f"P3_1 law error (units rms F): correct {e_ok:.1e}, wrong sign {e_sign:.2f}, transposed R {e_tr:.2f}")

# centrings, glides, screws, displaced elements
Fc = [(I3, (0, 12, 12)), (I3, (12, 0, 12))]
mixed = ((h + k) % 2 != 0) | ((h + l) % 2 != 0)
My, Mx = np.diag([1, -1, 1]), np.diag([-1, 1, 1])
cases = [([(I3, (0, 12, 12))], (k + l) % 2 != 0), ([(I3, (12, 0, 12))], (h + l) % 2 != 0),
         ([(I3, (12, 12, 0))], (h + k) % 2 != 0), ([(I3, (12, 12, 12))], (h + k + l) % 2 != 0),
         (Fc, mixed), ([(I3, (16, 8, 8))], (-h + k + l) % 3 != 0),
         ([(My, (12, 0, 0))], (k == 0) & (h % 2 != 0)), ([(My, (0, 0, 12))], (k == 0) & (l % 2 != 0)),
         ([(My, (12, 0, 12))], (k == 0) & ((h + l) % 2 != 0)),
         ([(My, (6, 0, 6))], ((h + l) % 2 != 0) | ((k == 0) & ((h + l) % 4 != 0))),
         ([(Mx, (0, 12, 0))], (h == 0) & (k % 2 != 0)),
         ([(My, (0, 12, 0))], h != h), ([(My, (0, 12, 12))], (k == 0) & (l % 2 != 0)),
         ([(-I3, (6, 12, 5))], h != h), ([(-R3, (1, 2, 3))], h != h),
         ([(-R4, (1, 2, 3))], h != h), ([(-R6, (1, 2, 3))], h != h)]
for N, R in ((2, R2), (3, R3), (4, R4), (6, R6)):
    for p in range(N):
        for off in ((0, 0), (5, 7)):
            cases.append(([(R, off + (D * p // N,))],
                          (h == 0) & (k == 0) & (l % (N // math.gcd(N, p)) != 0)))
worst = max(check(close(g), r)[0] for g, r in cases)
print(f"groups with one or two generators checked: {len(cases)}, worst law error {worst:.1e} (rms F)")

# the two space groups
P21c = close([(np.diag([-1, 1, -1]), (0, 12, 12)), (-I3, (0, 0, 0))])
Fd3m = close(Fc + [([[0, 0, 1], [1, 0, 0], [0, 1, 0]], (0, 0, 0)), (R2, (6, 6, 0)),
                   ([[0, 1, 0], [1, 0, 0], [0, 0, 1]], (0, 0, 0)), (-I3, (0, 0, 0))])
centr = np.array([(0, 0, 0), (0, 12, 12), (12, 0, 12), (12, 12, 0)])
atoms = np.vstack([centr + 3, centr - 3]) % D
aset = {tuple(a) for a in atoms}
found = set()
for perm in itertools.permutations(range(3)):
    for sg in itertools.product((1, -1), repeat=3):
        R = I3[list(perm)] * np.array(sg)[:, None]
        for a in atoms:
            t = a - R @ atoms[0]
            if {tuple(v) for v in (atoms @ R.T + t) % D} == aset:
                found.add(key(R, t))
assert found == {key(*g) for g in Fd3m} and len(P21c) == 4
print(f"orders mod integer translations: P2_1/c {len(P21c)}, Fd-3m {len(Fd3m)}, diamond search {len(found)}")
rule_P = ((k == 0) & (l % 2 != 0)) | ((h == 0) & (l == 0) & (k % 2 != 0))
rule_F = mixed | ((h * k * l == 0) & ((h + k + l) % 4 != 0))
zero_P, zero_F = check(P21c, rule_P)[1], check(Fd3m, rule_F)[1]
shift = lambda G, p: [(R, (t + (R - I3) @ np.array(p)) % D) for R, t in G]
for p in ((-3, -3, -3), (1, 5, 2)):
    check(shift(Fd3m, p), rule_F); check(shift(P21c, p), rule_P)
print(f"absent among {len(H)} hkl with |index|<={HMAX}: P2_1/c {zero_P.sum()}, "
      f"Fd-3m {zero_F.sum()} (centring {mixed.sum()})")
R4x = np.array([[1, 0, 0], [0, 0, -1], [0, 1, 0]])
for name, Rq in (("(-x,y,z)", Mx), ("(x,-z,y)", R4x)):
    print(f"Fd-3m translations of {name} in quarters:", [tuple(int(v) // 6 for v in t) for R, t in Fd3m if (R == Rq).all()])

# intrinsic translation, fixed-space dimension, character sum
dims = [0, 0, 0, 0]
for G in (P21c, Fd3m):
    keys = {key(*g) for g in G}; chi = np.zeros(len(H), complex); stab = np.zeros(len(H))
    for R, t in G:
        P, tsum, n = R.copy(), t.copy(), 1
        while not (P == I3).all():
            tsum = tsum + P @ t; P = P @ R; n += 1
        fx = fixed(R)
        assert (n * (H[fx] @ t) == H[fx] @ tsum).all() and (R @ tsum == tsum).all() and key(I3, tsum) in keys
        dim, det, tr = 3 - np.linalg.matrix_rank(R - I3), round(np.linalg.det(R)), np.trace(R)
        assert dim == (3 if tr == 3 else 1 if det == 1 else 2 if tr == 1 else 0)
        if G is Fd3m: dims[dim] += 1
        chi += fx * np.exp(2j * np.pi * (H @ t) / D); stab += fx
    assert abs(chi - stab * ~criterion(G)).max() < 1e-9
print("Fd-3m point operations with fixed dimension 0,1,2,3:", [d // 4 for d in dims])
out = []
for hk in ((1, 1, 1), (2, 0, 0), (2, 2, 2), (4, 0, 0), (4, 2, 0), (4, 4, 2), (5, 3, 1)):
    v = np.array(hk)
    ms = np.mean(abs(sum(np.exp(2j * np.pi * (v @ R @ grid + v @ t) / D) for R, t in Fd3m))**2) / len(Fd3m)
    S = [t for R, t in Fd3m if (v @ R == v).all()]
    assert abs(ms - (len(S) if all((v @ t) % D == 0 for t in S) else 0)) < 1e-8
    out.append(f"{''.join(map(str, hk))}:{ms:.2f}/{len(S)}")
print("Fd-3m <|Gamma|^2>/|G| and |S|:", " ".join(out))

# generation of reflection conditions class by class
def span(gens, n):
    s = {(0,) * n}
    while True:
        new = {tuple((a + b) % D for a, b in zip(u, g)) for u in s for g in gens} - s
        if not new: return s
        s |= new
order = lambda c: D // math.gcd(D, *c)
def conditions(G, B):
    n = len(B)
    chars = {tuple(int(v) for v in (B @ t) % D) for R, t in G if (B @ R == B).all()}
    gens = []
    for c in sorted(chars, key=lambda c: (order(c), np.count_nonzero(c), sum(c), c[::-1])):
        if c not in span(gens, n): gens.append(c)
    gens = [c for c in gens if not any(c != o and c in span([o], n) for o in gens)]
    assert span(gens, n) == chars
    return gens
def text(c, names):
    co = [v * order(c) // D for v in c]
    return "+".join(("" if v == 1 else str(v)) + s for v, s in zip(co, names) if v) + f"={order(c)}n"
ex, ey, ez = I3
tab_P = [("hkl", [ex, ey, ez], "hkl"), ("h0l", [ex, ez], "hl"), ("0kl", [ey, ez], "kl"),
         ("hk0", [ex, ey], "hk"), ("h00", [ex], "h"), ("0k0", [ey], "k"), ("00l", [ez], "l")]
tab_F = [("hkl", [ex, ey, ez], "hkl"), ("0kl", [ey, ez], "kl"), ("hhl", [ex + ey, ez], "hl"),
         ("h00", [ex], "h"), ("hh0", [ex + ey], "h"), ("hhh", [ex + ey + ez], "h")]
for gname, G, tab, zero in (("P2_1/c", P21c, tab_P, zero_P), ("Fd-3m", Fd3m, tab_F, zero_F)):
    mark = np.zeros((2 * HMAX + 1,) * 3, bool)
    for cname, B, names in tab:
        B = np.array(B); gens = conditions(G, B); M = box(len(B))
        print(f"{gname} {cname}:", ", ".join(text(c, names) for c in gens) or "none")
        for c in gens:
            bad = M[(M @ np.array(c)) % D != 0] @ B
            for Rk in {key(R, t)[0] for R, t in G}:
                mark[tuple((bad @ np.array(Rk).reshape(3, 3) + HMAX).T)] = True
    assert (mark.ravel() == zero).all()

# orbit sums: general position of P2_1/c and special positions
orbit = lambda G, x: np.array(sorted({tuple((R @ np.array(x) + t) % D) for R, t in G})) / D
geom = lambda X, A: np.exp(2j * np.pi * A @ X.T).sum(-1)
x0 = np.array([0.10, 0.20, 0.35]); X4 = np.array([R @ x0 + t / D for R, t in P21c])
trig = 4 * np.cos(2 * np.pi * (h * x0[0] + l * x0[2] + (k + l) / 4)) * np.cos(2 * np.pi * (k * x0[1] - (k + l) / 4))
assert abs(geom(X4, H) - trig).max() < 1e-11
assert ((abs(geom(orbit(P21c, (0, 0, 0)), H)) < 1e-9) == ((k + l) % 2 != 0)).all()
z = lambda v, n=4: round(float(np.real(v)), n) + 0.0
print("P2_1/c atom at", x0.tolist(), "Gamma (dimensionless):")
for row in (((0, 1, 0), (0, 2, 0), (0, 0, 1), (0, 0, 2)), ((1, 0, 0), (1, 0, 1), (1, 0, 2), (0, 1, 1))):
    print("  " + "  ".join(f"{''.join(map(str, v))}: {z(geom(X4, np.array(v))):.4f}" for v in row))
unm = lambda A: ((A[..., 0] + A[..., 1]) % 2 == 0) & ((A[..., 0] + A[..., 2]) % 2 == 0)
G8 = lambda A: unm(A) * 8 * np.cos(np.pi * A.sum(-1) / 4)
G16 = lambda A: unm(A) * 4 * (1 + sum(np.cos(np.pi * (A.sum(-1) - A[..., j]) / 2) for j in range(3)))
X8, X16 = orbit(Fd3m, (3, 3, 3)), orbit(Fd3m, (0, 0, 0))
assert len(X8) == 8 and len(X16) == 16
assert abs(geom(X8, H) - G8(H)).max() < 1e-11 and abs(geom(X16, H) - G16(H)).max() < 1e-11
dv = (X8[None] - X16[:, None] + 0.5) % 1 - 0.5; dist = np.linalg.norm(dv, axis=2)
near = abs(dist - dist.min()) < 1e-12
assert (near.sum(1) == 2).all() and abs((dv * near[..., None]).sum(1)).max() < 1e-12  # 16c = bond midpoints

# diamond-type Gaussian model: formula against FFT of the real-space density
a, lam, NG = 4.0, 1.0, 48
atom_g, bond_g = [(2.0, 0.15), (3.0, 0.6)], [(0.5, 0.4)]
ff = lambda gs, A: sum(q * np.exp(-2 * np.pi**2 * s**2 * (A**2).sum(-1) / a**2) for q, s in gs)
Fm = lambda A: ff(atom_g, A) * G8(A) + ff(bond_g, A) * G16(A)
u = np.arange(NG) / NG
g1 = lambda c, s: sum(np.exp(-(a * (u - c + n))**2 / (2 * s * s)) for n in range(-3, 4)) / (s * np.sqrt(2 * np.pi))
rho = sum(q * np.einsum("i,j,k->ijk", *(g1(c, s) for c in x))
          for X, gs in ((X8, atom_g), (X16, bond_g)) for x in X for q, s in gs)
Fnum = np.fft.ifftn(rho) * a**3
assert abs(Fnum[tuple((H % NG).T)] - Fm(H)).max() < 1e-9
print(f"model: a = {a} A, lambda = {lam} A ({sc.h * sc.c / (lam * 1e-10 * sc.e) / 1e3:.3f} keV), bond = {2 * a * dist.min():.4f} A")
print(f"Gaussians (charge e, sigma A): 8a {atom_g}, 16c {bond_g}")
print("hkl  2theta/deg  f_atom/e  f_bond/e  G8a  G16c  F/e  F_FFT/e")
for v in ((0, 0, 0), (1, 1, 1), (2, 0, 0), (2, 2, 0), (3, 1, 1), (2, 2, 2), (4, 0, 0), (4, 2, 0), (4, 4, 2)):
    A = np.array(v); tth = 2 * np.degrees(np.arcsin(lam * np.linalg.norm(A) / (2 * a)))
    print(f"{''.join(map(str, v))} {tth:7.3f} {ff(atom_g, A):.4f} {ff(bond_g, A):.5f} {z(G8(A)):8.4f} "
          f"{z(G16(A)):5.1f} {z(Fm(A)):9.4f} {z(Fnum[v]):9.4f}")
assert abs(Fnum[2, 0, 0]) < 1e-10 and abs(Fnum[4, 2, 0]) < 1e-10 and abs(Fnum[2, 2, 2]) > 0.1
print(f"|F(222)/F(111)|^2 = {abs(Fnum[2, 2, 2] / Fnum[1, 1, 1])**2:.3e}")

# limits: tensor scatterers on 16c, and scalar double scattering at the k below, fill 200 but not 100;
# the double-scattering sum is cut at the box H and varies strongly with k, as some denominators are small
nn = np.ones((3, 3)) / 3
Ft = lambda v: sum(R @ nn @ R.T * np.exp(2j * np.pi * (np.array(v) @ t) / D) for R, t in Fd3m) / 12
T200, T100 = Ft((2, 0, 0)), Ft((1, 0, 0))
assert abs(T200[1, 2] - 16 / 3) < 1e-11 and abs(np.trace(T200)) < 1e-11 and abs(T100).max() < 1e-11
print(f"tensor nn^T at 16c: F_yz(200) = {z(T200[1, 2]):.4f}, trace {z(np.trace(T200)):.4f}, max|F(100)| = {z(abs(T100).max()):.4f}")
def born2(v):
    v = np.array(v); kin = np.array([-v[0] / 2, 2.31, 5.87])   # |k+h| = |k|, units 2 pi / a
    g = H[~(H == 0).all(1) & ~(H == v).all(1)]
    Fg, Fr = Fnum[tuple((g % NG).T)], Fnum[tuple(((v - g) % NG).T)]
    return abs(np.sum(Fg * Fr / (kin @ kin - ((kin + g)**2).sum(1))))
b200, b100 = born2((2, 0, 0)), born2((1, 0, 0))
assert b200 > 1e-2 and b100 < 1e-9
print("double scattering, k = (-h/2, 2.31, 5.87) 2pi/a, |truncated scalar sum| in e^2 (a/2pi)^2:")
print(f"  200: {b200:.4f}   100: {z(b100):.4f}")
print("all assertions hold")
```

Printed output:

```
P3_1 law error (units rms F): correct 4.4e-15, wrong sign 4.75, transposed R 4.10
groups with one or two generators checked: 47, worst law error 3.9e-14 (rms F)
orders mod integer translations: P2_1/c 4, Fd-3m 192, diamond search 192
absent among 3375 hkl with |index|<=7: P2_1/c 128, Fd-3m 2580 (centring 2520)
Fd-3m translations of (-x,y,z) in quarters: [(0, 1, 1), (0, 3, 3), (2, 1, 3), (2, 3, 1)]
Fd-3m translations of (x,-z,y) in quarters: [(1, 0, 1), (1, 2, 3), (3, 0, 3), (3, 2, 1)]
Fd-3m point operations with fixed dimension 0,1,2,3: [15, 23, 9, 1]
Fd-3m <|Gamma|^2>/|G| and |S|: 111:24.00/24 200:0.00/32 222:24.00/24 400:32.00/32 420:0.00/8 442:8.00/8 531:4.00/4
P2_1/c hkl: none
P2_1/c h0l: l=2n
P2_1/c 0kl: none
P2_1/c hk0: none
P2_1/c h00: none
P2_1/c 0k0: k=2n
P2_1/c 00l: l=2n
Fd-3m hkl: h+k=2n, h+l=2n
Fd-3m 0kl: k=2n, l=2n, k+l=4n
Fd-3m hhl: h+l=2n
Fd-3m h00: h=4n
Fd-3m hh0: h=2n
Fd-3m hhh: none
P2_1/c atom at [0.1, 0.2, 0.35] Gamma (dimensionless):
  010: 0.0000  020: -3.2361  001: 0.0000  002: -1.2361
  100: 3.2361  101: 0.0000  102: 1.2361  011: -0.7265
model: a = 4.0 A, lambda = 1.0 A (12.398 keV), bond = 1.7321 A
Gaussians (charge e, sigma A): 8a [(2.0, 0.15), (3.0, 0.6)], 16c [(0.5, 0.4)]
hkl  2theta/deg  f_atom/e  f_bond/e  G8a  G16c  F/e  F_FFT/e
000   0.000 5.0000 0.50000   8.0000  16.0   48.0000   48.0000
111  25.008 2.6317 0.27656  -5.6569  -8.0  -17.0998  -17.0998
200  28.955 2.2975 0.22702   0.0000   0.0    0.0000    0.0000
220  41.410 1.6876 0.10308  -8.0000   0.0  -13.5011  -13.5011
311  48.986 1.4964 0.05701  -5.6569   8.0   -8.0089   -8.0089
222  51.318 1.4479 0.04680   0.0000  16.0    0.7488    0.7488
400  60.000 1.2852 0.02125  -8.0000  16.0   -9.9418   -9.9418
420  67.976 1.1484 0.00965   0.0000   0.0    0.0000    0.0000
442  97.181 0.7363 0.00041   0.0000   0.0    0.0000    0.0000
|F(222)/F(111)|^2 = 1.918e-03
tensor nn^T at 16c: F_yz(200) = 5.3333, trace 0.0000, max|F(100)| = 0.0000
double scattering, k = (-h/2, 2.31, 5.87) 2pi/a, |truncated scalar sum| in e^2 (a/2pi)^2:
  200: 40.0039   100: 0.0000
all assertions hold
```
